# Binding threshold of an atomic-size well and Born scattering in InGaAs

## Problem

Conduction electrons in an In$_{0.53}$Ga$_{0.47}$As channel have effective mass $m=0.041\,m_0$. Describe the potential of one cation site as a spherical well of radius $a=0.25$ nm. The potentials of the two cation species differ by $\Delta U=0.6$ eV, and the temperature is 300 K.

(a) Show that such a well must be about 37 eV deep to bind an electron.

(b) Is the Born approximation justified for an isolated 0.6 eV well, and for the random alloy?

(c) What mobility does alloy scattering alone allow, and which assumptions matter most to it?

Use one parabolic band with the same mass inside and outside the well, until the answer itself calls this into question.

## A tempting solution that is wrong

"The Born approximation treats the potential as a small perturbation, so the potential must be small compared with the electron's energy. At 300 K that energy is about $k_BT=0.026$ eV, and the well is 23 times deeper. Inside it the wave number rises from 0.17 to 0.82 nm$^{-1}$, a factor of five. The Born approximation therefore fails. An electron may even be trapped, since the well is much deeper than $k_BT$. A site should scatter with roughly its geometric cross-section, $\pi a^2=0.20$ nm$^2$."

The numbers are right, but the criterion is not. Born's approximation replaces the wave *inside the potential* by the incident wave. What matters is how much the wave changes there, and a large wave number needs distance to change it. Across the radius the phase grows by only $0.82\times0.25=0.21$ rad. For a slow electron, whose wavelength is much longer than $a$, the energy to compare with $V$ is the kinetic cost of bending the wave within the well, of order $\hbar^2/(2ma^2)$. The same cost decides whether the well can bind.

## (a) The binding threshold

Let the potential be $-V$ for $r<a$ and zero outside, and define

$$c=\frac{\hbar^2}{2m},\qquad \gamma^2=\frac{Va^2}{c}.$$

For angular momentum $l$ the radial equation contains the extra energy $c\,l(l+1)/r^2\ge0$. By the variational principle this cannot lower the ground level, so if no state with $l=0$ is bound, none is. For $l=0$ write $\psi=u(r)/r$. Then

$$-c\,u''+U(r)u=Eu,\qquad u(0)=0.$$

A bound state has $E=-c\kappa^2$ with $\kappa>0$. Inside,

$$u''=-K^2u,\qquad K^2=\frac Vc-\kappa^2,$$

so $u=A\sin Kr$. (For $K^2\le0$, $u'/u$ would be positive at $r=a$ and could not match a decaying solution.) Outside, the decaying solution is $u=Be^{-\kappa r}$. The potential step is finite, so $u$ and $u'$ are continuous. Dividing the two conditions gives

$$K\cot Ka=-\kappa .$$

The right side is negative, so $Ka>\pi/2$. Since $Ka<\gamma$, binding requires $\gamma>\pi/2$.

This is also sufficient. Take $\pi/2<\gamma<\pi$ and consider $h(\kappa)=K\cot Ka+\kappa$. At $\kappa=0$ it is $(\gamma/a)\cot\gamma<0$. At the larger $\kappa$ for which $Ka=\pi/2$, it equals $\kappa>0$. A root lies between. Deepening the well further only lowers the energy, so deeper wells bind too. The threshold is

$$V_c=\frac{\pi^2c}{4a^2}=\frac{\pi^2\hbar^2}{8ma^2}.$$

At $V=V_c$ itself $\kappa=0$ and $\psi\propto1/r$ outside. Then $\int|\psi|^2 4\pi r^2dr$ diverges: this is a zero-energy resonance, not a bound state.

For the stated mass $c=0.929$ eV nm$^2$, so

$$\frac{c}{a^2}=\frac{0.929}{0.25^2}=14.87\ \text{eV},\qquad V_c=\frac{\pi^2}{4}\times14.87=36.7\ \text{eV}.$$

The 0.6 eV well is 61 times too shallow. Being deeper than $k_BT$ does not help it: $k_BT$ does not enter the condition for a bound state.

## (b) How good is Born scattering?

**The isolated well.** At zero energy the incident wave is 1 and the wave outside is $\psi=1+f/r$, where $f$ is the scattering amplitude. Thus $u\propto r+f$ outside and $u\propto\sin(\gamma r/a)$ inside. Equating $u/u'$ at $r=a$,

$$a+f=\frac{a\tan\gamma}{\gamma}\quad\Rightarrow\quad f=a\left(\frac{\tan\gamma}{\gamma}-1\right).$$

For the Born result, use $c\nabla^2\psi=U\psi$ and $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$ to write

$$\psi(\mathbf r)=1-\frac1{4\pi c}\int\frac{U(r')\psi(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.$$

Far away the integral becomes $f/r$ with $f=-(4\pi c)^{-1}\int U\psi\,d^3r$. Born's step is to set $\psi=1$ in it:

$$f_B=\frac{V}{4\pi c}\,\frac{4\pi a^3}{3}=\frac{Va^3}{3c}=\frac{a\gamma^2}{3}.$$

The relative error of this step is the average change of $\psi$ over the well. To first order in $V$, the integral over a uniform sphere gives, for $r<a$,

$$\psi-1=\frac{V}{4\pi c}\,4\pi\left(\frac{a^2}{2}-\frac{r^2}{6}\right)=\gamma^2\left(\frac12-\frac{r^2}{6a^2}\right).$$

Since $\langle r^2\rangle=3a^2/5$ in a sphere, the average is $\gamma^2(1/2-1/10)=2\gamma^2/5$. The exact formula agrees. With $\tan\gamma=\gamma+\gamma^3/3+2\gamma^5/15+\dots$,

$$\frac{f}{f_B}=\frac{3}{\gamma^2}\left(\frac{\tan\gamma}{\gamma}-1\right)=1+\frac{2\gamma^2}{5}+\dots$$

Because $\gamma^2=(\pi^2/4)V/V_c$, the leading error is $(\pi^2/10)V/V_c$, almost $V/V_c$ itself. This is the link between the two halves of the problem.

Here $\gamma^2=0.6/14.87=0.0404$. The leading correction is 1.61%, and the full formula gives 1.64%. The cross-section $4\pi f^2$ exceeds its Born value by 3.3%, and a partial-wave calculation at $E=k_BT$ gives the same figure.

The thermal wave number is $k=\sqrt{k_BT/c}=0.167$ nm$^{-1}$, so $ka=0.042$. For momentum transfer $q$, averaging $e^{i\mathbf q\cdot\mathbf r}$ over the sphere multiplies $f_B$ by about $1-q^2a^2/10$. Even for backscattering, $q=2k$, this reduction is below 0.1%. The scattering is practically isotropic.

Two limits show where Born fails. As $V\to V_c$, the exact $f$ diverges, while $f_B$ stays at $\pi^2a/12=0.82a$. For a barrier of height $V$, $\sin$ becomes $\sinh$ and

$$f=-a\left(1-\frac{\tanh\gamma}{\gamma}\right).$$

A very high barrier has $f\to-a$ and $\sigma\to4\pi a^2$, while the Born amplitude grows without limit. A cross-section of geometric size, as in the wrong solution, needs $\gamma$ of order one or more, for a well or a barrier. At 0.6 eV, $\gamma=0.20$ and $\sigma_B=4\pi f_B^2=1.42\times10^{-4}$ nm$^2$, about 1400 times smaller than $\pi a^2$.

**The random alloy.** The 0.6 eV is a difference between species. Let $x=0.53$ be the In fraction, with In the more attractive site. The mean potential $\bar U=xU_{\rm In}+(1-x)U_{\rm Ga}$ belongs to the average crystal and shifts the band. The deviations are

$$U_{\rm In}-\bar U=-(1-x)\Delta U,\qquad U_{\rm Ga}-\bar U=x\Delta U,$$

which are a well of 0.282 eV and a barrier of 0.318 eV. Their variance is

$$x(1-x)^2\Delta U^2+(1-x)x^2\Delta U^2=x(1-x)\Delta U^2 .$$

If sites are occupied independently, the mean amplitude repeats periodically and does not deflect a slow electron. The random part gives a scattering strength per site of $x(1-x)(f_{\rm In}-f_{\rm Ga})^2$. The correction $2\gamma^2/5$ is proportional to the deviation and changes sign for a barrier. With $\gamma^2$ still defined by the full $\Delta U$,

$$f_{\rm In}-f_{\rm Ga}=\frac{a^3\Delta U}{3c}\left\{(1-x)\left[1+\tfrac25\gamma^2(1-x)\right]+x\left[1-\tfrac25\gamma^2x\right]\right\}.$$

Since $(1-x)^2-x^2=1-2x$, the bracket is $1+\tfrac25\gamma^2(1-2x)$. Near $x=1/2$ the leading errors of wells and barriers cancel. The complete single-site formulas change the rate by $-0.2\%$.

## (c) Mobility

**Bulk value.** The cation density is $N=4/a_0^3=19.8$ nm$^{-3}$ for a lattice constant $a_0=0.587$ nm. The mean free path is

$$\ell=\frac1{Nx(1-x)\sigma_B}=\frac1{19.8\times0.249\times1.42\times10^{-4}}\approx1430\ \text{nm}.$$

Isotropic scattering erases the initial direction on average, so the momentum relaxation rate is $1/\tau=v/\ell$, with $v=\hbar k/m$. At $E=k_BT$, $v=471$ nm/ps and $\tau_T=3.03$ ps. Since $v\propto\sqrt E$, $\tau=\tau_T(k_BT/E)^{1/2}$.

In a weak field $F$, the relaxation-time solution of the Boltzmann equation has current density $e^2F\int g\,\tau v_x^2(-\partial f_0/\partial E)\,dE$. Here $g\propto\sqrt E$ is the density of states, $f_0\propto e^{-E/k_BT}$ is the nondegenerate distribution, and the directional average of $v_x^2$ is $2E/(3m)$. Dividing by $eF\int gf_0\,dE$,

$$\mu=\frac{2e}{3mk_BT}\,\frac{\int_0^\infty E^{3/2}\tau e^{-E/k_BT}dE}{\int_0^\infty E^{1/2}e^{-E/k_BT}dE}
=\frac{e\tau_T}{m}\,\frac{2}{3\,\Gamma(3/2)}=\frac{e\tau_T}{m\,\Gamma(5/2)}.$$

The upper integral is $\tau_T(k_BT)^{5/2}\Gamma(2)$ and the lower one is $(k_BT)^{3/2}\Gamma(3/2)$. With $\Gamma(5/2)=1.33$ the mean time is 2.28 ps and $\mu\approx9.8\times10^4$ cm$^2$/Vs. This value belongs to the parabolic band. The nonparabolic band introduced below lowers it to about $7.4\times10^4$ cm$^2$/Vs, if the changing mixture of band states is left out.

**Repeated scattering between sites.** A wave scattered at one site reaches another with amplitude $f/r$. Summing these intensities out to distance $R$ gives $Nx(1-x)\int_0^R(f^2/r^2)4\pi r^2dr=R/\ell$. Phases limit the useful distance to about $1/k$, so the expected relative effect is of order $1/(k\ell)$. At $k_BT$, $k\ell=238$, so it is below one percent. This estimate reaches unity at $E=c/\ell^2=0.46$ µeV, far below thermal energies.

**The band at short distances.** The 36.7 eV threshold measures weakness; it does not predict a level, because no parabolic conduction band extends that far. The Born correction has the same defect. In Fourier space the first-order change of the wave is the transform of the well divided by $cq^2$. A well of radius $a$ calls on $q\sim1/a$, where $cq^2=14.9$ eV.

A rough repair replaces $cq^2$ by $E_q$, where

$$E_q(1+\alpha E_q)=cq^2,\qquad \alpha=\frac{(1-m/m_0)^2}{E_g}=1.24\ \text{eV}^{-1}$$

for a gap $E_g=0.74$ eV. At $q=1/a$ this lowers 14.9 eV to 3.1 eV. The zero-energy equation becomes

$$\psi(\mathbf r)=1+V\int_{r'<a}G(\mathbf r-\mathbf r')\psi(\mathbf r')\,d^3r',\qquad G(\mathbf r)=\int\frac{d^3q}{(2\pi)^3}\frac{e^{i\mathbf q\cdot\mathbf r}}{E_q}.$$

For $E_q=cq^2$, $G=1/(4\pi cr)$ and the earlier equation returns. The average of $\psi$ over the well is again $f/f_B$, and the threshold is the smallest $V$ at which the equation without the term 1 has a solution. Solved numerically, it gives a threshold of 6.3 eV, an amplitude correction of 10% and a cross-section correction of 21% for the isolated 0.6 eV well.

These figures leave out the changing mixture of band states, and that omission is decisive. The relation for $E_q$ comes from two coupled bands, with levels $0$ and $-1/\alpha$ and squared coupling $cq^2/\alpha$. Eliminating the lower band gives the conduction state the energy denominator $cq^2/(1+\alpha E)-E$, which at $E=0$ is exactly $cq^2$. A well acting on the conduction state alone therefore keeps the parabolic 36.7 eV and 1.64%, and a well acting equally on both bands gives 9.7 eV and 1.9%. Two-band nonparabolicity by itself hardly spoils Born; the 10% only shows how sensitive the correction is to extra low-lying states at $q\sim1/a$. A free-electron mass everywhere is a harsher illustration: the threshold is then 1.5 eV and the amplitude correction 65%. The well still does not bind, but Born is poor.

The judgement therefore has two levels. Within the parabolic model Born is accurate to 3% for the isolated well. For an isolated site in the real crystal the error of a *bare* 0.6 eV potential depends on states outside the two-band model, such as the heavy side valleys of the conduction band. It may reach tens of percent, but the models above do not fix its value. In the random alloy near $x=1/2$ the leading part of this error cancels for any $E_q$, because it is still proportional to the deviation. When $\Delta U$ is instead inferred from mobility through the Born formula, it is an effective strength that absorbs the remaining errors of the model. It should not then be reused as a microscopic well depth.

**The scattering volume.** The Born amplitude depends on depth times volume, so the rate varies as $\Delta U^2a^6$. The chosen spheres have total volume 1.29 times that of the crystal, so they overlap. Giving each site one cation cell means $a=0.229$ nm. At fixed $\Delta U$ the mobility rises by $1.29^2$, to about $1.6\times10^5$ cm$^2$/Vs. This convention matters far more than the 0.2% Born error of the alloy rate in the parabolic model, and a value of $\Delta U$ has meaning only together with its volume.

**A real channel.** The mass, gap and lattice constant are rough typical values for this alloy, and several assumptions of the bulk estimate break in a transistor. In a channel of width $W=10$ nm with hard walls, the lowest subband is $\phi=\sqrt{2/W}\sin(\pi z/W)$. The next lies $3\pi^2c/W^2=0.28$ eV higher in the parabolic model, and about 0.19 eV higher with the nonparabolic band. Both spacings are several times $k_BT$, so keep only the lowest. Local scatterers then enter through $\int\phi^4dz=3/(2W)$. With the two-dimensional density of states $m/(2\pi\hbar^2)$ per spin, the golden rule gives

$$\frac1{\tau_{2D}}=\frac{2\pi}{\hbar}\,Nx(1-x)\left(\Delta U\,\frac{4\pi a^3}{3}\right)^2\frac{3}{2W}\,\frac{m}{2\pi\hbar^2}.$$

This is independent of energy, so $\mu=e\tau_{2D}/m=4.6\times10^4$ cm$^2$/Vs, about half the bulk value for the same parabolic band. In so narrow a channel the parabolic band is itself a poor assumption. The confinement energy alone raises the mass by $\sqrt{1+4\alpha c\pi^2/W^2}=1.21$, which lowers the mobility at the subband bottom by $1.21^2$, to about $3.2\times10^4$ cm$^2$/Vs. Electrons higher in the subband are heavier still, and the thermal average is about $2.6\times10^4$ cm$^2$/Vs. Both values leave out band mixing. If the disorder acts on the conduction state alone, the rate is multiplied by $[(1+\alpha E)/(1+2\alpha E)]^2$ and the thermal average rises to about $3.4\times10^4$ cm$^2$/Vs.

Heavy filling also matters. In bulk material with $10^{18}$ electrons per cm$^3$ the Fermi energy is 0.089 eV, and the zero-temperature formula $\mu=e\ell/(\hbar k_F)$ gives $7.0\times10^4$ cm$^2$/Vs. With the nonparabolic band, velocity and density of states both follow a mass larger by $\sqrt{1+4\alpha ck_F^2}=1.20$. At fixed $k_F$ the mobility falls by $1.20^2$, to about $4.9\times10^4$ cm$^2$/Vs, again without band-mixing overlaps. At 300 K the Fermi edge is smeared, and the two values become about $6.5\times10^4$ and $4.2\times10^4$ cm$^2$/Vs.

None of these is the total mobility at 300 K. Polar optical phonons of energy $\hbar\omega=34$ meV scatter through a squared matrix element $(e^2\hbar\omega/2\varepsilon_0q^2)(1/\varepsilon_\infty-1/\varepsilon_s)$ per unit volume. Let $n_\omega$ be the phonon occupation and $k'$ the wave number after absorption. Averaging $1/q^2$ over angle gives $\ln[(k'+k)/(k'-k)]/(2kk')$, and the golden rule yields

$$\Gamma_{\rm abs}=\frac{e^2\omega n_\omega}{8\pi\varepsilon_0ck}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\ln\frac{k'+k}{k'-k}.$$

With rough permittivities 11.6 and 13.9, this is 1.98 ps$^{-1}$ at $E=k_BT$, six times the alloy rate of 0.33 ps$^{-1}$. It is a rate of leaving the state, not a momentum relaxation rate, so it cannot be turned directly into a mobility. It suggests that phonons compete strongly with alloy scattering. Measured room-temperature mobilities of roughly $10^4$ cm$^2$/Vs lie well below the bulk alloy-limited values above, which supports the view that alloy scattering is not the main limit in bulk material. The thermal alloy-limited value for the narrow hard-wall channel is only about three times this bulk figure, so there alloy scattering cannot be neglected. The numerical output below lists the inputs and the main results.

## Computed results

```
Effective mass: 0.041 m0
Well radius a: 0.25 nm
Species difference dU: 0.6 eV
In fraction: 0.53
Temperature: 300 K
Lattice constant, rough input: 0.587 nm
Band gap, rough input: 0.74 eV
c = hbar^2/(2m): 0.92926 eV nm^2
c/a^2: 14.868 eV
Binding threshold Vc: 36.686 eV
Vc from radial integration: 36.686 eV
Vc/dU: 61.143
Strength g^2 at 0.6 eV: 0.040355
Strength g at 0.6 eV: 0.20088
Born scattering length magnitude: 0.0033629 nm
Exact scattering length magnitude: 0.0034181 nm
Well amplitude correction: 1.641 %
Leading correction 2g^2/5: 1.6142 %
Barrier amplitude correction: -1.5882 %
Well cross-section correction at E=kT: 3.3064 %
In-site well depth: 0.282 eV
Ga-site barrier height: 0.318 eV
Alloy single-site rate correction: -0.18032 %
Thermal energy kT: 0.025852 eV
Wave number at kT: 0.16679 1/nm
ka at kT: 0.041698
Cation density: 19.776 1/nm^3
Born cross-section of 0.6 eV well: 0.00014211 nm^2
Alloy mean free path: 1428.4 nm
k times mean free path at kT: 238.25
Energy where k times mean free path is 1: 0.45545 ueV
Alloy relaxation time at kT: 3.033 ps
Maxwell-averaged relaxation time: 2.2816 ps
Alloy-limited mobility, 3D: 97874 cm2/Vs
Nonparabolicity alpha: 1.2428 1/eV
Nonparabolic binding threshold: 6.2864 eV
Nonparabolic amplitude correction: 10.142 %
Nonparabolic cross-section correction: 21.313 %
Free-mass binding threshold: 1.5041 eV
Free-mass amplitude correction: 65.462 %
Sphere volume times cation density: 1.2944
One-cation-cell sphere radius: 0.2294 nm
Mobility with one-cell volume: 1.6398e+05 cm2/Vs
Degenerate example density: 1e+18 cm^-3
Fermi energy, parabolic: 0.088938 eV
alpha times Fermi energy: 0.11053
Degenerate alloy mobility, T=0 formula: 70147 cm2/Vs
Channel width: 10 nm
Alloy mobility in 2D channel: 46051 cm2/Vs
Phonon energy, rough input: 0.034 eV
High-frequency permittivity, rough input: 11.6
Static permittivity, rough input: 13.9
Alloy scattering rate at kT: 0.32971 1/ps
Polar phonon absorption rate at kT: 1.979 1/ps
Phonon/alloy rate ratio at kT: 6.0022
```
